# Average Misfit and Stress Balance in Periodic Quantum-Dot Stacks: verification in Python

```python
"""Average stress of a periodic, coherent quantum-dot stack.

Result under test, for uniform cubic stiffness and a flat free surface:
    force per length F = -M S,   S = integral of plane-averaged misfit over z,
    M = C11 + C12 - 2 C12^2/C11.
For dots of volume V per area A plus a wetting layer w in a matched spacer,
S = e_dot (V/A + w). An added layer of misfit e_add balances the period at
thickness -S/e_add, if this is positive. Misfit is measured from the substrate.
The elastic fields come from 3D finite elements, periodic in x and y, free at
top and bottom, with prescribed mean in-plane strain (zero on the substrate).
The mesh is coarse: refining it lowers the two-period energies by about 8% and
the magnitude of the mean dot stress by about 7%, and shifts the soft-dot
results by less than 1%. The uniform-stiffness forces do not depend on it.
Units: nm, GPa; GPa nm = N/m = J/m^2. Tension is positive.
"""
from itertools import product
import numpy as np
from scipy.linalg import solveh_banded
from scipy.constants import physical_constants

C11, C12, C44 = 120.0, 55.0, 60.0
stiffness = np.diag([C11, C11, C11, C44, C44, C44])
for a, b in ((0, 1), (0, 2), (1, 2)):
    stiffness[a, b] = stiffness[b, a] = C12
M = C11 + C12 - 2 * C12**2 / C11

n = 10                         # lateral elements along each side
side = 40.0
dx = side / n
area = side**2
isotropic = np.array([1.0, 1, 1, 0, 0, 0])
biaxial = np.array([1.0, 1, 0, 0, 0, 0])
corners = list(product((0, 1), repeat=3))


def strain_matrices(dz):
    """Strain-displacement matrices at the eight Gauss points of a box."""
    points = (0.5 - 0.5 / np.sqrt(3), 0.5 + 0.5 / np.sqrt(3))
    size = (dx, dx, dz)
    result = []
    for point in product(points, repeat=3):
        B = np.zeros((6, 24))
        for k, corner in enumerate(corners):
            value = [p if c else 1 - p for p, c in zip(point, corner)]
            slope = [(1 if c else -1) / s for c, s in zip(corner, size)]
            gx = slope[0] * value[1] * value[2]
            gy = value[0] * slope[1] * value[2]
            gz = value[0] * value[1] * slope[2]
            B[:, 3*k:3*k+3] = [[gx, 0, 0], [0, gy, 0], [0, 0, gz],
                               [0, gz, gy], [gz, 0, gx], [gy, gx, 0]]
        result.append(B)
    return np.array(result)


def element_dofs(plane):
    columns = []
    i, j = np.meshgrid(np.arange(n), np.arange(n), indexing="ij")
    for ci, cj, ck in corners:
        node = (plane + ck) * n*n + ((i + ci) % n) * n + (j + cj) % n
        for component in range(3):
            columns.append(3 * node.ravel() + component)
    return np.array(columns).T


def solve_stack(layers, mean_strain=0.0):
    """Each layer is (thickness, misfit map, relative stiffness map)."""
    ndof = 3 * n*n * (len(layers) + 1)
    band = np.zeros((6 * n*n, ndof))
    load = np.zeros(ndof)
    saved = []
    for plane, (dz, misfit, scale) in enumerate(layers):
        B = strain_matrices(dz)
        weight = dx * dx * dz / 8
        K = weight * np.einsum("gia,ij,gjb->ab", B, stiffness, B,
                               optimize=True)
        dofs = element_dofs(plane)
        factor = scale.ravel()
        free_strain = (misfit.ravel()[:, None] * isotropic
                       - mean_strain * biaxial)
        local_load = weight * factor[:, None] * (
            free_strain @ stiffness @ B.sum(axis=0))
        np.add.at(load, dofs, local_load)
        rows = np.broadcast_to(dofs[:, :, None], (n*n, 24, 24))
        cols = np.broadcast_to(dofs[:, None, :], (n*n, 24, 24))
        values = factor[:, None, None] * K
        lower = rows >= cols
        np.add.at(band, (rows[lower] - cols[lower], cols[lower]),
                  values[lower])
        saved.append((B, weight, dofs, factor, free_strain))
    # Springs on one node remove rigid translation without loading the stack.
    band[0, :3] += C11 * dx
    u = solveh_banded(band, load, lower=True, overwrite_ab=True,
                      check_finite=False)
    energy, cell_stress = 0.0, []
    for B, weight, dofs, factor, free_strain in saved:
        elastic = (np.einsum("gij,cj->cgi", B, u[dofs], optimize=True)
                   - free_strain[:, None, :])
        stress = factor[:, None, None] * (elastic @ stiffness)
        energy += 0.5 * weight * np.sum(stress * elastic) / area
        cell_stress.append(stress.mean(axis=1))
    cell_stress = np.array(cell_stress)
    thickness = np.array([layer[0] for layer in layers])
    plane_stress = cell_stress.mean(axis=1)
    force = thickness @ plane_stress[:, :2]
    return force, energy, plane_stress, cell_stress


def slab(thickness, misfit=0.0, pieces=2):
    return [(thickness / pieces, np.full((n, n), misfit), np.ones((n, n)))
            for _ in range(pieces)]


def block(nx, ny):
    mask = np.zeros((n, n), dtype=bool)
    ix, iy = (n - nx) // 2, (n - ny) // 2
    mask[ix:ix+nx, iy:iy+ny] = True
    return mask


e_dot, e_add = 0.06, -0.02
wetting, dot_height, period = 0.5, 5.0, 10.0
terrace_edges = np.array([24.0, 24.0, 16.0, 16.0, 8.0])
terrace_height = dot_height / len(terrace_edges)
pyramid = [block(round(edge / dx), round(edge / dx))
           for edge in terrace_edges]
flat_box = [block(6, 9), block(6, 9)] + [block(0, 0)] * 3


def dot_part(masks, e_spacer=0.0, dot_scale=1.0):
    result = [(wetting, np.full((n, n), e_dot),
               np.full((n, n), dot_scale))]
    for mask in masks:
        result.append((terrace_height, np.where(mask, e_dot, e_spacer),
                       np.where(mask, dot_scale, 1.0)))
    return result


substrate = [layer for h in (6.0, 5.0, 4.0, 3.0, 2.0)
             for layer in slab(h, pieces=1)]
minimum_period = wetting + dot_height
cap = slab(period - minimum_period)
volume = terrace_height * np.sum(terrace_edges**2)
q = volume / area + wetting
S = e_dot * q
mean_misfit = S / period
F_formula = -M * S
t_balance = -S / e_add
tolerance = 1e-7 * abs(F_formula)    # roundoff in the linear solution

# Plane averages and independence of dot shape.
base = substrate + dot_part(pyramid) + cap
F_base, W_base, planes, _ = solve_stack(base)
plane_misfit = np.array([layer[1].mean() for layer in base])
assert np.allclose(F_base, F_formula, rtol=0, atol=tolerance)
assert np.allclose(planes[:, 0], -M * plane_misfit, rtol=0, atol=1e-6)
assert np.allclose(planes[:, 2], 0, rtol=0, atol=1e-6)
F_box, W_box, _, _ = solve_stack(substrate + dot_part(flat_box) + cap)
assert np.allclose(F_box, F_base, rtol=0, atol=tolerance)

# A matched layer dilutes; an opposite-misfit layer balances.
F_neutral, W_neutral, _, _ = solve_stack(base + slab(t_balance))
F_balanced, W_balanced, _, cells = solve_stack(
    base + slab(t_balance, e_add))
assert np.allclose(F_neutral, F_base, rtol=0, atol=tolerance)
assert np.allclose(F_balanced, 0, rtol=0, atol=tolerance)
layer_energy = M * e_add**2 * t_balance
assert abs(W_balanced - W_neutral - layer_energy) < 1e-7
first_dot = len(substrate) + 1
dot_stress = np.concatenate([
    cells[first_dot + k, mask.ravel(), 0]
    for k, mask in enumerate(pyramid)]).mean()
layer_stress = cells[-2:, :, 0].mean()
assert dot_stress < 0 < layer_stress
F_wrong = solve_stack(base + slab(t_balance, -e_add))[0]
assert abs(F_wrong[0]) > abs(F_base[0])

# A misfitting spacer that also fills the space beside the dot.
e_spacer, e_strong = -0.02, -0.03
L_spacer = q * (1 - e_dot / e_spacer)
L_strong = q * (1 - e_dot / e_strong)
spacer_limit = e_dot * q / (minimum_period - q)
assert L_spacer > minimum_period > L_strong
F_spacer = solve_stack(substrate + dot_part(pyramid, e_spacer)
                       + slab(L_spacer - minimum_period, e_spacer))[0]
assert np.allclose(F_spacer, 0, rtol=0, atol=tolerance)
F_strong = solve_stack(substrate + dot_part(pyramid, e_strong))[0]
F_strong_more = solve_stack(substrate + dot_part(pyramid, e_strong)
                            + slab(1.0, e_strong))[0]
assert F_strong_more[0] > F_strong[0] > 0

# Stacking order changes energy but not average force.
one_period = dot_part(pyramid) + cap
shifted = [(h, np.roll(e, (n // 2, n // 2), (0, 1)), s)
           for h, e, s in one_period]
F_aligned, W_aligned, _, _ = solve_stack(
    substrate + one_period + one_period)
F_staggered, W_staggered, _, _ = solve_stack(
    substrate + one_period + shifted)
assert np.allclose(F_aligned, 2 * F_base, rtol=0, atol=2*tolerance)
assert np.allclose(F_staggered, F_aligned, rtol=0, atol=2*tolerance)
assert abs(W_aligned - W_staggered) > 1e-4 * W_aligned

# Energy released when a detached, unbent period changes its in-plane size.
_, W_held, _, _ = solve_stack(one_period)
F_relaxed, W_relaxed, _, _ = solve_stack(one_period, mean_misfit)
released = W_held - W_relaxed
assert np.allclose(F_relaxed, 0, rtol=0, atol=tolerance)
assert abs(released - M * S**2 / period) < 1e-7

# Softer dots: direct force against the reciprocal-theorem integral.
soft = 0.7
soft_base = substrate + dot_part(pyramid, dot_scale=soft) + cap
F_soft = solve_stack(soft_base)[0]
unstrained = [(h, np.zeros((n, n)), s) for h, e, s in soft_base]
probe = solve_stack(unstrained, 1.0)[3]
half_trace = probe[:, :, :3].sum(axis=2) / 2
F_reciprocal = -sum(h * np.mean(e.ravel() * half_trace[k])
                    for k, (h, e, s) in enumerate(soft_base))
assert abs(F_soft.mean() - F_reciprocal) < tolerance
M_dot = np.concatenate([half_trace[first_dot + k, mask.ravel()]
                        for k, mask in enumerate(pyramid)]).mean()
assert M_dot > 1.005 * soft * M
t_soft = -F_soft.mean() / (-M * e_add)
for _ in range(6):
    residual = solve_stack(soft_base + slab(t_soft, e_add))[0].mean()
    if abs(residual) < 1e-5:
        break
    t_soft += residual / (M * e_add)
assert abs(residual) < 1e-5
F_uncorrected = solve_stack(soft_base + slab(t_balance, e_add))[0].mean()
assert F_uncorrected > 0.1

bohr_nm = physical_constants["Bohr radius"][0] * 1e9
t_max, periods = 8.0, 20


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("C11", C11, "GPa", 1)
show("C12", C12, "GPa", 1)
show("C44", C44, "GPa", 1)
show("biaxial modulus M", M, "GPa", 3)
show("cell side", side, "nm", 1)
show("cell area A", area, "nm^2", 1)
print("terrace edges (nm):", *terrace_edges)
show("terrace height", terrace_height, "nm", 1)
show("dot volume V", volume, "nm^3", 1)
show("V/A", volume / area, "nm")
show("wetting thickness w", wetting, "nm", 2)
show("q = V/A + w", q, "nm")
show("dot misfit", e_dot)
show("initial period L", period, "nm", 2)
show("misfit sum S", S, "nm", 5)
show("mean misfit", mean_misfit, "", 5)
show("mean stress, formula", F_formula / period, "GPa")
show("force per period, formula", F_formula, "N/m")
show("force per period, elements", F_base[0], "N/m")
show("force, flat box of equal volume", F_box[0], "N/m")
show("added-layer misfit", e_add)
show("balancing thickness", t_balance, "nm")
show("balancing thickness", t_balance / bohr_nm, "bohr", 2)
show("balanced period", period + t_balance, "nm")
show("mean misfit, matched layer instead",
     S / (period + t_balance), "", 5)
show("force, matched layer instead", F_neutral[0], "N/m")
print(f"largest balanced force: {np.max(np.abs(F_balanced)):.1e} N/m")
show("force, same-sign layer instead", F_wrong[0], "N/m")
show("balanced: mean dot stress xx", dot_stress, "GPa", 3)
show("balanced: added-layer stress xx", layer_stress, "GPa", 3)
show("example thickness limit", t_max, "nm", 1)
show("least |added misfit| at limit", abs(S) / t_max, "", 5)
show("minimum burial period", minimum_period, "nm", 2)
show("balanced period, spacer misfit -0.02", L_spacer, "nm")
show("balanced period, spacer misfit -0.03", L_strong, "nm")
show("largest |spacer misfit| for balance", spacer_limit, "", 5)
show("force at burial, spacer -0.03", F_strong[0], "N/m")
show("force after 1 nm more of it", F_strong_more[0], "N/m")
show("two-period force, aligned", F_aligned[0], "N/m")
show("two-period force, staggered", F_staggered[0], "N/m")
show("two-period energy, aligned", W_aligned, "J/m^2", 5)
show("two-period energy, staggered", W_staggered, "J/m^2", 5)
show("force of 20 unbalanced periods", periods * F_formula, "N/m", 2)
show("releasable energy per period", released, "J/m^2", 5)
show("energy stored by added layer", layer_energy, "J/m^2", 5)
show("soft-dot stiffness ratio", soft, "", 2)
show("soft dots: force per period", F_soft.mean(), "N/m")
show("soft dots: reciprocal force", F_reciprocal, "N/m")
show("soft dots: effective M_dot/M", M_dot / M)
show("soft dots: balancing thickness", t_soft, "nm")
show("soft dots: force if uncorrected", F_uncorrected, "N/m")
print("done: every assertion held")
```

Printed output:

```
C11: 120.0 GPa
C12: 55.0 GPa
C44: 60.0 GPa
biaxial modulus M: 124.583 GPa
cell side: 40.0 nm
cell area A: 1600.0 nm^2
terrace edges (nm): 24.0 24.0 16.0 16.0 8.0
terrace height: 1.0 nm
dot volume V: 1728.0 nm^3
V/A: 1.0800 nm
wetting thickness w: 0.50 nm
q = V/A + w: 1.5800 nm
dot misfit: 0.0600
initial period L: 10.00 nm
misfit sum S: 0.09480 nm
mean misfit: 0.00948
mean stress, formula: -1.1811 GPa
force per period, formula: -11.8105 N/m
force per period, elements: -11.8105 N/m
force, flat box of equal volume: -11.8105 N/m
added-layer misfit: -0.0200
balancing thickness: 4.7400 nm
balancing thickness: 89.57 bohr
balanced period: 14.7400 nm
mean misfit, matched layer instead: 0.00643
force, matched layer instead: -11.8105 N/m
largest balanced force: 4.9e-13 N/m
force, same-sign layer instead: -23.6210 N/m
balanced: mean dot stress xx: -7.696 GPa
balanced: added-layer stress xx: 2.492 GPa
example thickness limit: 8.0 nm
least |added misfit| at limit: 0.01185
minimum burial period: 5.50 nm
balanced period, spacer misfit -0.02: 6.3200 nm
balanced period, spacer misfit -0.03: 4.7400 nm
largest |spacer misfit| for balance: 0.02418
force at burial, spacer -0.03: 2.8405 N/m
force after 1 nm more of it: 6.5780 N/m
two-period force, aligned: -23.6210 N/m
two-period force, staggered: -23.6210 N/m
two-period energy, aligned: 1.60398 J/m^2
two-period energy, staggered: 1.63147 J/m^2
force of 20 unbalanced periods: -236.21 N/m
releasable energy per period: 0.11196 J/m^2
energy stored by added layer: 0.23621 J/m^2
soft-dot stiffness ratio: 0.70
soft dots: force per period: -8.5380 N/m
soft dots: reciprocal force: -8.5380 N/m
soft dots: effective M_dot/M: 0.7335
soft dots: balancing thickness: 3.4274 nm
soft dots: force if uncorrected: 3.2662 N/m
done: every assertion held
```
